**Escape-limited kick-out diffusion of gold in a plate**

The program integrates the balances of interstitial gold, substitutional gold and self-interstitials with a finite kick-out rate; `a`, `u` and `p` are their concentrations divided by the equilibrium values. It compares the result with the intermediate-regime law u_m = 2√(πD\*t)/L for the centre of a plate of thickness L, where D\* = D_I C_I^eq/C_s^eq. Assertions cover the separable solution of the diffusion equation, local equilibrium, the small interstitial-gold deficit, the balance of fluxes and the movement of the incorporation peak. Further assertions cover runs with faster gold, faster self-interstitials, no self-interstitial escape and added bulk sinks. An entry-limited run is compared with the Fourier series for ordinary diffusion in a plate; its D_I of 10⁻⁶ m²/s is larger than atomic jumps in a solid allow and serves only to isolate this mathematical limit. After one hour the main run has a = 0.993 but u = 0.130 at the centre, so the U-shape there does not come from a lack of interstitial gold. The entry-limited run is also U-shaped, which shows that the shape alone does not identify the limiting transport.

## Numerical check

```python
"""Kick-out diffusion of gold in a plate: Au_i <-> Au_s + I.

Result under test: a U-shaped substitutional profile can coexist with nearly
uniform interstitial gold, because escape of self-interstitials I is limiting.
In the intermediate regime the centre follows u_m = 2 sqrt(pi D* t)/L, with
D* = D_I C_I_eq/C_s_eq, and the profile is u_m exp(erfinv(|1-2x/L|)^2).
Symbols: a, u, p = concentrations of Au_i, Au_s, I over their equilibrium
values; x = depth from a face; L = plate thickness; SI units throughout.
The full three-species reaction-diffusion equations are integrated on half
the plate; neither local equilibrium nor uniform Au_i is imposed.
"""
import numpy as np
from scipy.constants import hour, micro
from scipy.integrate import odeint
from scipy.special import erfinv

L = 500 * micro
CS, CI_GOLD, C_SELF = 1e23, 1e21, 1e19
D_GOLD, D_SELF = 1e-8, 1e-9
K_REACTION = 100.0
SINK_RATE = 100.0
LATE, LONG = 5e5, 1e5
marks = np.array([900.0, hour, 10 * hour, LONG, LATE])
times = np.unique(np.concatenate(
    ([0.0], 0.98 * marks, marks, 1.02 * marks, np.geomspace(1, 5.2e5, 240))))


def simulate(d_gold=D_GOLD, d_self=D_SELF, sink=0.0, cells=100, end=hour):
    """Return depth, output times and array [time, depth, (a, u, p)]."""
    x = 0.5 * L * (np.arange(cells + 1) / cells) ** 1.5
    h = np.diff(x)
    volume = np.append(0.5 * (h[:-1] + h[1:]), 0.5 * h[-1])

    def laplacian(f):
        gradient = np.diff(f) / h
        return (np.append(gradient[1:], 0.0) - gradient) / volume

    def rhs(t, y):
        a, u, p = y.reshape(-1, 3).T
        reaction = K_REACTION * (a - u * p)
        out = np.zeros((cells + 1, 3))
        out[1:, 0] = d_gold * laplacian(a) - reaction[1:]
        out[:, 1] = CI_GOLD / CS * reaction
        out[1:, 2] = (d_self * laplacian(p) + CI_GOLD / C_SELF * reaction[1:]
                      - sink * (p[1:] - 1))
        return out.ravel()

    start = np.zeros((cells + 1, 3))
    start[:, 2] = 1.0
    start[0, 0] = 1.0
    t = times[times <= 1.021 * end]
    y, info = odeint(rhs, start.ravel(), t, tfirst=True, ml=3, mu=3,
                     rtol=1e-7, atol=1e-10, mxstep=50000, full_output=True)
    assert "successful" in info["message"], info["message"]
    assert np.all(np.isfinite(y))
    return x, t, y.reshape(len(t), cells + 1, 3)


def at(t, y, when):
    return y[np.argmin(abs(t - when))]


def rate(t, y, when):
    """Central time difference of u."""
    return (at(t, y, 1.02 * when)[:, 1] - at(t, y, 0.98 * when)[:, 1]) / (0.04 * when)


d_star = D_SELF * C_SELF / CS
rho = D_SELF * C_SELF / (D_GOLD * CI_GOLD)


def separable(x, t):
    middle = 2 * np.sqrt(np.pi * d_star * t) / L
    return middle * np.exp(erfinv(abs(1 - 2 * x / L)) ** 2)


# The separable profile must satisfy u_t = -D* (1/u)_xx.
for depth in (50 * micro, 100 * micro, 180 * micro):
    step = 1e-3 * L
    left = (separable(depth, 1.001 * hour) - separable(depth, 0.999 * hour)) / (0.002 * hour)
    w = [1 / separable(depth + n * step, hour) for n in (-1, 0, 1)]
    right = -d_star * (w[0] - 2 * w[1] + w[2]) / step**2
    assert abs(left / right - 1) < 1e-3

# Main simulation and grid check.
x, t, y = simulate(end=LATE)
now = at(t, y, hour)
a, u, p = now.T
xc, tc, yc = simulate(cells=60)
grid_change = abs(at(tc, yc, hour)[-1, 1] / u[-1] - 1)
assert grid_change < 0.01
assert np.all(np.diff(u) < 1e-6) and u[0] > 0.99 and u[-1] < 0.2
assert a.min() > 0.98

# Local equilibrium and the small Au_i deficit are outcomes, not inputs.
equilibrium_error = np.max(abs(u * p / a - 1))
assert equilibrium_error < 0.01
for depth in (50 * micro, 125 * micro, 250 * micro):
    deficit = 1 - np.interp(depth, x, a)
    predicted = rho * (np.interp(depth, x, p) - 1)
    assert abs(deficit / predicted - 1) < 0.03

# Finite surface concentration limits the accuracy of the leading law.
centre_law = separable(L / 2, hour)
assert abs(u[-1] / centre_law - 1) < 0.10
assert abs(np.interp(125 * micro, x, u) / separable(125 * micro, hour) - 1) < 0.12
growth = u[-1] / at(t, y, 900)[-1, 1]
assert 1.8 < growth < 2.05

# Incorporation peak and its later migration.
peaks = []
for when in (900.0, hour, 10 * hour, LATE):
    r = rate(t, y, when)
    j = np.argmax(r)
    peaks.append((when, x[j], r[j] / r[-1]))
assert 0 < peaks[1][1] < L / 8 and peaks[1][2] > 1.5
assert peaks[-1][1] > 0.45 * L
r_hour = rate(t, y, hour)
assert abs(r_hour[0]) < 0.01 * r_hour.max()
centre_rate_ratio = r_hour[-1] * 2 * hour / u[-1]
assert 0.85 < centre_rate_ratio < 1.1

h = np.diff(x)
volume = np.append(0.5 * (h[:-1] + h[1:]), 0.5 * h[-1])
gold_rate = CS * np.sum(volume * r_hour[1:])
self_flux = D_SELF * C_SELF * (p[1] - p[0]) / h[0]
assert abs(gold_rate / self_flux - 1) < 0.03

half_times = []
for depth in (25 * micro, 125 * micro, 250 * micro):
    history = np.array([np.interp(depth, x, state[:, 1]) for state in y])
    half_times.append(np.interp(0.5, history, t))
assert half_times[0] < half_times[1] < half_times[2]

# Interventions: change one cause at a time.
_, t1, y1 = simulate(d_gold=4 * D_GOLD)
gold_effect = at(t1, y1, hour)[-1, 1] / u[-1]
assert abs(gold_effect - 1) < 0.02
_, t2, y2 = simulate(d_self=4 * D_SELF)
self_effect = at(t2, y2, hour)[-1, 1] / u[-1]
assert 1.7 < self_effect < 2.05
_, t3, y3 = simulate(d_self=0.0)
blocked = at(t3, y3, hour)[-1]
eps = C_SELF / CS
u_blocked = (-eps + np.sqrt(eps**2 + 4 * eps)) / 2
assert abs(blocked[1] / u_blocked - 1) < 0.01 and blocked[0] > 0.99
_, t4, y4 = simulate(sink=SINK_RATE)
sink_900, sink_hour = at(t4, y4, 900)[-1, 1], at(t4, y4, hour)[-1, 1]
assert sink_hour > 0.95

# Entry-limited limit: compare with the Fourier solution for a plate.
x5, t5, y5 = simulate(d_gold=1e-11, d_self=1e-6, end=LONG)
slow = at(t5, y5, LONG)
d_entry = 1e-11 * CI_GOLD / (CS + CI_GOLD)
m = 2 * np.arange(100)[:, None] + 1
fourier = 1 - 4 / np.pi * np.sum(
    np.sin(m * np.pi * x5 / L) / m * np.exp(-(m * np.pi / L) ** 2 * d_entry * LONG), axis=0)
fourier_error = np.max(abs(slow[1:, 1] - fourier[1:]))
assert fourier_error < 0.01
assert np.max(abs(slow[:, 0] - slow[:, 1])) < 0.01

print(f"plate thickness L = {L/micro:.0f} um")
print(f"C_s_eq, C_i_eq, C_I_eq = {CS:.1e}, {CI_GOLD:.1e}, {C_SELF:.1e} m^-3")
print(f"D_i, D_I = {D_GOLD:.1e}, {D_SELF:.1e} m^2/s")
print(f"reaction rate k = {K_REACTION:.0f} s^-1")
print(f"D* = {d_star:.2e} m^2/s; transport ratio rho = {rho:.2e}")
print(f"entry time L^2 C_s_eq/(4 D_i C_i_eq) = {L**2*CS/(4*D_GOLD*CI_GOLD):.0f} s")
print(f"escape time L^2/(4 D*) = {L**2/(4*d_star):.3e} s")
print(f"Main run at t = {hour:.0f} s: depth (um), a, u, p, separable u")
for depth in (10, 25, 50, 125, 250):
    v = [np.interp(depth * micro, x, f) for f in (a, u, p)]
    print(f"  {depth:3d}  {v[0]:.4f}  {v[1]:.4f}  {v[2]:.3f}  {separable(depth*micro, hour):.4f}")
print(f"centre C_s = {CS*u[-1]:.3e} m^-3")
print(f"centre Au_i deficit = {1-a[-1]:.5f}; rho(p-1) = {rho*(p[-1]-1):.5f}")
print(f"largest local-equilibrium error = {equilibrium_error:.1e}")
print(f"centre u, simulation/leading law = {u[-1]/centre_law:.4f}")
print(f"centre u ratio, 3600 s / 900 s = {growth:.3f}")
print(f"centre rate times 2t/u = {centre_rate_ratio:.3f}")
print("Grid node with the largest rate: time (s), node depth (um), rate/centre rate")
for when, depth, ratio in peaks:
    print(f"  {when:.0f}  {depth/micro:.1f}  {ratio:.2f}")
print(f"gold incorporation per face at 1 h = {gold_rate:.3e} m^-2 s^-1")
print(f"self-interstitial outflux per face = {self_flux:.3e} m^-2 s^-1")
print("time to u=0.5 at 25, 125, 250 um = " + ", ".join(f"{v:.3e}" for v in half_times) + " s")
print(f"centre u factor at 1 h, D_i times 4 = {gold_effect:.4f}")
print(f"centre u factor at 1 h, D_I times 4 = {self_effect:.3f}")
print(f"no I escape, 1 h: centre a = {blocked[0]:.4f}, u = {blocked[1]:.5f}")
print(f"no I escape, predicted u0 = {u_blocked:.5f}")
print(f"bulk sink rate = {SINK_RATE:.0f} s^-1")
print(f"with sinks, centre u at 900 s, 3600 s = {sink_900:.4f}, {sink_hour:.4f}")
print("Entry-limited run: D_i = 1.0e-11, D_I = 1.0e-06 m^2/s")
print(f"entry-limited D = {d_entry:.3e} m^2/s")
print(f"entry-limited centre u at 3600 s = {abs(at(t5, y5, hour)[-1, 1]):.1e}")
print(f"entry-limited at {LONG:.0f} s: depth (um), a, u, Fourier u")
for depth in (50, 125, 250):
    v = [np.interp(depth * micro, x5, f) for f in (slow[:, 0], slow[:, 1], fourier)]
    print(f"  {depth:3d}  {v[0]:.4f}  {v[1]:.4f}  {v[2]:.4f}")
print(f"main-run centre a, u at {LONG:.0f} s = {at(t,y,LONG)[-1,0]:.4f}, {at(t,y,LONG)[-1,1]:.4f}")
print(f"relative centre change on coarser grid = {grid_change:.1e}")
print("finished without a failed check")
```

It prints:

```
plate thickness L = 500 um
C_s_eq, C_i_eq, C_I_eq = 1.0e+23, 1.0e+21, 1.0e+19 m^-3
D_i, D_I = 1.0e-08, 1.0e-09 m^2/s
reaction rate k = 100 s^-1
D* = 1.00e-13 m^2/s; transport ratio rho = 1.00e-03
entry time L^2 C_s_eq/(4 D_i C_i_eq) = 625 s
escape time L^2/(4 D*) = 6.250e+05 s
Main run at t = 3600 s: depth (um), a, u, p, separable u
   10  0.9994  0.6188  1.616  1.1084
   25  0.9985  0.4055  2.463  0.5203
   50  0.9973  0.2715  3.674  0.3058
  125  0.9948  0.1611  6.174  0.1689
  250  0.9934  0.1301  7.634  0.1345
centre C_s = 1.301e+22 m^-3
centre Au_i deficit = 0.00661; rho(p-1) = 0.00663
largest local-equilibrium error = 4.4e-05
centre u, simulation/leading law = 0.9673
centre u ratio, 3600 s / 900 s = 2.027
centre rate times 2t/u = 0.998
Grid node with the largest rate: time (s), node depth (um), rate/centre rate
  900  6.8  4.55
  3600  16.0  2.45
  36000  83.1  1.10
  500000  250.0  1.00
gold incorporation per face at 1 h = 6.254e+14 m^-2 s^-1
self-interstitial outflux per face = 6.271e+14 m^-2 s^-1
time to u=0.5 at 25, 125, 250 um = 6.546e+03, 4.449e+04, 6.383e+04 s
centre u factor at 1 h, D_i times 4 = 1.0053
centre u factor at 1 h, D_I times 4 = 1.947
no I escape, 1 h: centre a = 1.0000, u = 0.00995
no I escape, predicted u0 = 0.00995
bulk sink rate = 100 s^-1
with sinks, centre u at 900 s, 3600 s = 0.9228, 1.0000
Entry-limited run: D_i = 1.0e-11, D_I = 1.0e-06 m^2/s
entry-limited D = 9.901e-14 m^2/s
entry-limited centre u at 3600 s = 4.1e-19
entry-limited at 100000 s: depth (um), a, u, Fourier u
   50  0.7237  0.7235  0.7236
  125  0.3822  0.3820  0.3821
  250  0.1515  0.1513  0.1513
main-run centre a, u at 100000 s = 0.9993, 0.5981
relative centre change on coarser grid = 1.1e-05
finished without a failed check
```
